# Why hydrogen dopes indium-oxide-like films but compensates dopants in MgO: test program

```python
"""Hydrogen (+/-) level and doping in oxides.
Result under test: with a (+/-) level e_H = -4.5 eV from vacuum and an unstable
neutral state, charge neutrality reads
    n - p = D - N tanh((E_F - e_H)/kT),
so for D = 0 hydrogen is a donor (n close to N well below a ceiling) if the
conduction edge -chi lies several kT below e_H. If e_H lies deep in the gap,
hydrogen pins E_F near e_H as long as |D| stays below N. Shallow states that
bind an electron to H+ are left out.
N: hydrogen density, D: other donors minus acceptors, n, p: electrons, holes,
chi: electron affinity, U = E(+) + E(-) - 2 E(0). Energies in eV, except the
total energies e_hydride and e_gaussian (hartree); printed densities in cm^-3.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit
from pyscf import gto, scf, cc

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
KB = sc.k / sc.e
LEVEL = -4.5
U_HOST = -2.0
T_ROOM = 300.0
KT = KB * T_ROOM


# ---------- free hydride ion: expansion in s=r1+r2, t=r1-r2, u=r12 ----------
def multiply(*factors):
    result = {(0, 0, 0): 1.0}
    for factor in factors:
        new = {}
        for (a, b, c), x in result.items():
            for (d, e, f), y in factor.items():
                key = (a + d, b + e, c + f)
                new[key] = new.get(key, 0.0) + x * y
        result = new
    return result


def integrate(poly, decay):
    total = 0.0
    for (a, b, c), x in poly.items():
        if x != 0.0:
            k = a + b + c + 3
            total += x * math.gamma(k) / decay**k / ((b + 1) * (b + c + 2))
    return total


def hydride_energy(alpha, degree=4):
    """Lowest energy (hartree) of two electrons and one proton."""
    basis = []
    for i in range(degree + 1):
        for j in range(0, degree + 1 - i, 2):
            for k in range(degree + 1 - i - j):
                f = {(i, j, k): 1.0}
                fs = {(i, j, k): -alpha}
                if i:
                    fs[(i - 1, j, k)] = float(i)
                ft = {(i, j - 1, k): float(j)} if j else {}
                fu = {(i, j, k - 1): float(k)} if k else {}
                basis.append((f, fs, ft, fu))
    volume = {(2, 0, 1): 1.0, (0, 2, 1): -1.0}
    cross_s = {(1, 0, 2): 1.0, (1, 2, 0): -1.0}
    cross_t = {(2, 1, 0): 1.0, (0, 1, 2): -1.0}
    potential = {(1, 0, 1): -4.0, (2, 0, 0): 1.0, (0, 2, 0): -1.0}
    size = len(basis)
    ham, over = np.zeros((size, size)), np.zeros((size, size))
    for i in range(size):
        for j in range(i + 1):
            f, fs, ft, fu = basis[i]
            g, gs, gt, gu = basis[j]
            parts = [(volume, fs, gs), (volume, ft, gt), (volume, fu, gu),
                     (cross_s, fu, gs), (cross_s, gu, fs),
                     (cross_t, fu, gt), (cross_t, gu, ft),
                     (potential, f, g)]
            ham[i, j] = ham[j, i] = sum(
                integrate(multiply(*part), 2 * alpha) for part in parts)
            over[i, j] = over[j, i] = integrate(
                multiply(volume, f, g), 2 * alpha)
    scale = 1 / np.sqrt(np.diag(over))
    ham *= np.outer(scale, scale)
    over *= np.outer(scale, scale)
    return eigh(ham, over, eigvals_only=True)[0]


best = minimize_scalar(hydride_energy, bounds=(0.4, 1.0), method="bounded",
                       options={"xatol": 0.01})
e_hydride = best.fun
ion = gto.M(atom="H 0 0 0", charge=-1, spin=0, basis="aug-cc-pvqz", verbose=0)
mean_field = scf.RHF(ion).run()
e_gaussian = cc.CCSD(mean_field).run().e_tot  # complete for two electrons
assert mean_field.converged
assert abs(e_hydride - e_gaussian) < 2e-3  # finite Gaussian basis
assert e_hydride < -0.5                    # the extra electron is bound
free_level = e_hydride / 2 * HARTREE       # the bare proton has zero energy
free_u = (e_hydride + 1.0) * HARTREE       # neutral atom: -1/2 hartree
s_difference = 2 * (LEVEL - free_level)
s_sum = free_u - U_HOST                    # neutral stabilization set to zero
s_plus, s_minus = (s_sum + s_difference) / 2, (s_sum - s_difference) / 2
check_plus, check_minus = -s_plus, e_hydride * HARTREE - s_minus
assert abs((check_minus - check_plus) / 2 - LEVEL) < 1e-9
assert abs(check_plus + check_minus + HARTREE - U_HOST) < 1e-9


# ---------- bond model: anion, cation and hydrogen orbitals ----------
def orbital_levels(anion, cation, v_anion, v_cation):
    return np.linalg.eigvalsh(np.array([
        [anion, 0.0, v_anion], [0.0, cation, v_cation],
        [v_anion, v_cation, free_level]]))


def bond_level(anion, cation, va, vc):
    """Half the energy difference of four- and two-electron bonded states."""
    plus = 2 * orbital_levels(anion, cation, va, 0.0)[0]
    minus = 2 * orbital_levels(anion, cation, 0.0, vc)[:2].sum()
    return (minus - plus) / 2


def pushes(anion, cation, va, vc):
    ha, hc = (free_level - anion) / 2, (cation - free_level) / 2
    ra, rc = math.hypot(ha, va), math.hypot(hc, vc)
    return ra - ha, rc - hc, (1 - ha / ra) / 2, (1 - hc / rc) / 2


film = dict(chi=4.8, gap=2.9, me=0.2, mh=2.0)
mgo = dict(chi=0.9, gap=7.8, me=0.4, mh=2.0)
VA, VC = 3.7, 1.5
bond_results = []
for host in (film, mgo):
    anion, cation = -host["chi"] - host["gap"], -host["chi"]
    level = bond_level(anion, cation, VA, VC)
    da, dc, wa, wc = pushes(anion, cation, VA, VC)
    assert abs(level - (free_level + da - dc)) < 1e-9
    h = 1e-4
    slope_a = (bond_level(anion + h, cation, VA, VC)
               - bond_level(anion - h, cation, VA, VC)) / (2 * h)
    slope_c = (bond_level(anion, cation + h, VA, VC)
               - bond_level(anion, cation - h, VA, VC)) / (2 * h)
    assert abs(slope_a - wa) < 1e-6 and abs(slope_c - wc) < 1e-6
    assert 0 < wa < 0.5 and 0 < wc < 0.5
    at_anion = 2 * orbital_levels(anion, cation, VA, 0.0)[:2].sum()
    at_cation = 2 * orbital_levels(anion, cation, 0.0, VC)[:2].sum()
    assert (at_anion < at_cation) == (cation < level)
    bond_results.append((level, da, dc, wa, wc, at_anion - at_cation))
assert bond_results[0][5] < 0 < bond_results[1][5]
spread = max(abs(bond_level(-7.7, -4.8, va, vc) - bond_level(-8.7, -0.9, va, vc))
             for va in (3.0, 3.7, 4.5) for vc in (1.0, 1.5, 2.5))
assert spread < 0.2 * (film["chi"] - mgo["chi"])


# ---------- charge states and carriers ----------
def charge_weights(fermi, level=LEVEL, u=U_HOST, kt=KT):
    x = np.asarray(fermi - level, dtype=float)
    logs = np.array([-x / kt, np.full_like(x, math.log(2) + u / (2 * kt)),
                     x / kt])
    weights = np.exp(logs - logs.max(axis=0))
    return weights / weights.sum(axis=0)


def band_density(mass, eta, temp=T_ROOM, alpha=0.0):
    """Fermi-Dirac density; alpha (1/eV) is the nonparabolicity."""
    nc = 2 * (mass * sc.m_e * sc.k * temp / (2 * math.pi * sc.hbar**2))**1.5
    y = np.linspace(0, math.sqrt(max(eta, 0) + 45), 2001)
    a = alpha * KB * temp
    f = (2 * y**2 * np.sqrt(1 + a * y**2) * (1 + 2 * a * y**2)
         * expit(eta - y**2))
    integral = (f.sum() - (f[0] + f[-1]) / 2) * (y[1] - y[0])
    return nc * 1e-6 * 2 / math.sqrt(math.pi) * integral


def solve(host, hydrogen, extra=0.0, temp=T_ROOM, sigma=0.0, chi=None,
          alpha=0.0):
    """Return Fermi level, electron density and fractions of H+, H0, H-."""
    kt = KB * temp
    ec = -(host["chi"] if chi is None else chi)
    ev = ec - host["gap"]
    if sigma:
        z = np.linspace(-6, 6, 1201)
        prob = np.exp(-z**2 / 2)
        prob /= prob.sum()
        levels = LEVEL + sigma * z
    else:
        prob, levels = np.array([1.0]), np.array([LEVEL])

    def fractions(ef):
        return charge_weights(ef, levels, U_HOST, kt) @ prob

    def net_charge(ef):
        w = fractions(ef)
        n = band_density(host["me"], (ef - ec) / kt, temp, alpha)
        p = band_density(host["mh"], (ev - ef) / kt, temp)
        return (hydrogen * (w[0] - w[2]) + extra + p - n) / hydrogen

    ef = brentq(net_charge, ev - 1, ec + 2.5, xtol=1e-13)
    return ef, band_density(host["me"], (ef - ec) / kt, temp, alpha), fractions(ef)


# lowest charge state found by enumeration
fermi_grid = np.linspace(-8, -1, 70001)
shift = fermi_grid - LEVEL
for u in (-2.0, 2.0):
    lowest = np.argmin([shift, np.full_like(shift, -u / 2), -shift], axis=0)
    width = np.sum(lowest == 1) * (fermi_grid[1] - fermi_grid[0])
    assert abs(width - max(u, 0)) < 1e-3
gap_states = []
for host in (film, mgo):
    ef = np.linspace(-host["chi"] - host["gap"], -host["chi"], 1001)
    gap_states.append(set(np.argmax(charge_weights(ef), axis=0)))
assert gap_states == [{0}, {0, 2}]

N_H = 1e19
film_runs = [(N, *solve(film, N)) for N in (1e18, 1e19, 1e20, 1e21)]
ef_film, n_film, w_film = solve(film, N_H)
delta = film["chi"] + LEVEL
ceiling = band_density(film["me"], delta / KT)
zero_t = (2 * film["me"] * sc.m_e * delta * sc.e)**1.5 / (
    3 * math.pi**2 * sc.hbar**3) * 1e-6
assert abs(ceiling / zero_t - 1) < 0.03  # thermal correction about one percent
assert n_film / N_H > 0.99
n_huge = solve(film, 1e23)[1]
assert abs(n_huge / ceiling - 1) < 0.01

# nondegenerate closed law against the full solution
nc_film = 2 * (film["me"] * sc.m_e * sc.k * T_ROOM
               / (2 * math.pi * sc.hbar**2))**1.5 * 1e-6
n_star = nc_film * math.exp((4.3 + LEVEL) / KT)
for ratio in (0.1, 1.0, 10.0):
    roots = np.roots([1, ratio, 1, -ratio])
    root = max(r.real for r in roots if abs(r.imag) < 1e-9)
    full = solve(film, ratio * n_star, chi=4.3)[1]
    assert abs(full / (root * n_star) - 1) < 2e-3

# electron affinity at which half of the hydrogen density appears as electrons
half_chi = []
for N in (1e17, 1e19):
    numeric = brentq(lambda c: solve(film, N, chi=c)[1] / N - 0.5, 4.0, 5.2)
    mu = brentq(lambda m: band_density(film["me"], m / KT) / (N / 2) - 1, -1, 1)
    assert abs(numeric - (-LEVEL + mu + KT / 2 * math.log(3))) < 1e-6
    half_chi.append((N, numeric))

# MgO: compensation of both kinds of doping
mgo_runs = []
for extra in (-2e18, 0.0, 2e18):
    ef, n, w = solve(mgo, N_H, extra)
    assert abs(ef - LEVEL - KT * math.atanh(extra / N_H)) < 1e-7
    mgo_runs.append((extra, ef, n, w))
assert mgo_runs[0][3][0] > 0.5 > mgo_runs[2][3][0]
n_hot = solve(mgo, N_H, temp=1500.0)[1]

# effects neglected by the simplest model
alpha_np = 0.4
ceiling_np = band_density(film["me"], delta / KT, alpha=alpha_np)
assert abs(ceiling_np / ceiling / (1 + alpha_np * delta)**1.5 - 1) < 0.02
disorder = [(s, solve(film, N_H, sigma=s)) for s in (0.1, 0.2)]
assert disorder[1][1][1] < disorder[0][1][1] < n_film
eps_film, eps_mgo = 9.0, 9.8
kf = (3 * math.pi**2 * n_film * 1e6 * BOHR**3)**(1 / 3)
exchange = 2 * kf / math.pi / eps_film * HARTREE
binding = HARTREE / 2 * film["me"] / eps_film**2
mott = (0.26 * film["me"] / (eps_film * BOHR))**3 * 1e-6
pair = sc.e / (4 * math.pi * sc.epsilon_0 * eps_mgo * 0.3e-9)

# ---------- output ----------
print(f"H- energy, correlated expansion: {e_hydride:.5f} hartree")
print(f"H- energy, Gaussian basis: {e_gaussian:.5f} hartree")
print(f"free-atom (+/-) level: {free_level:.2f} eV; free U: {free_u:.2f} eV")
print(f"input host level: {LEVEL} eV; input host U: {U_HOST} eV")
print(f"needed S+ - S-: {s_difference:.2f} eV; S+ + S-: {s_sum:.2f} eV (S0=0)")
print(f"needed S+: {s_plus:.2f} eV; S-: {s_minus:.2f} eV")
print(f"bond model couplings: anion {VA} eV, cation {VC} eV")
for name, host, r in zip(("film", "MgO"), (film, mgo), bond_results):
    print(f"{name}: chi {host['chi']} eV, gap {host['gap']} eV, "
          f"masses {host['me']}, {host['mh']} m_e")
    print(f"  valence edge {-host['chi'] - host['gap']:.1f} eV; "
          f"bond-model level {r[0]:.2f} eV")
    print(f"  push up {r[1]:.2f} eV, push down {r[2]:.2f} eV")
    print(f"  slopes: anion {r[3]:.2f}, cation {r[4]:.2f}")
    print(f"  4-electron energy, H at anion minus at cation: {r[5]:.2f} eV")
print(f"largest film-MgO level difference, 9 coupling pairs: {spread:.2f} eV")
print(f"T = {T_ROOM:.0f} K, kT = {KT:.5f} eV; film Nc = {nc_film:.2e} cm^-3")
print(f"film: level above conduction edge by {delta:.2f} eV")
for N, ef, n, w in film_runs:
    print(f"film N={N:.0e}: n={n:.2e} cm^-3, n/N={n / N:.3f}, "
          f"EF-EC={ef + film['chi']:.3f} eV")
print(f"film H- fraction at N=1e19: {w_film[2]:.1e}")
print(f"film ceiling: {ceiling:.2e} cm^-3; zero-T formula {zero_t:.2e}")
print(f"Boltzmann ceiling (invalid here): "
      f"{nc_film * math.exp(delta / KT):.1e} cm^-3")
for chi in (4.2, 4.5, 4.8, 5.1):
    n = solve(film, N_H, chi=chi)[1]
    print(f"chi={chi} eV, N=1e19: n={n:.2e} cm^-3, n/N={n / N_H:.1e}")
for N, chi in half_chi:
    print(f"half activation for N={N:.0e} cm^-3: chi={chi:.3f} eV")
for extra, ef, n, w in mgo_runs:
    print(f"MgO D={extra:.0e}: EF-level={1000 * (ef - LEVEL):.2f} meV, "
          f"H+ {w[0]:.2f}, H- {w[2]:.2f}")
print(f"MgO level below conduction edge: {-mgo['chi'] - LEVEL:.2f} eV")
print(f"MgO level above valence edge: "
      f"{LEVEL + mgo['chi'] + mgo['gap']:.2f} eV")
print(f"MgO electrons, D=0: 300 K {mgo_runs[1][2]:.1e}, "
      f"1500 K {n_hot:.1e} cm^-3")
print(f"nonparabolicity {alpha_np}/eV: film ceiling {ceiling_np:.2e} cm^-3")
for s, r in disorder:
    print(f"level spread {s} eV, N=1e19: n/N={r[1] / N_H:.3f}, "
          f"H- {r[2][2]:.3f}")
print(f"film n/N at 500 K, N=1e19: {solve(film, N_H, temp=500.)[1] / N_H:.3f}")
print(f"exchange lowering of film edge: {exchange:.3f} eV (eps {eps_film})")
print(f"shallow donor binding: {1000 * binding:.0f} meV; "
      f"Mott density {mott:.1e} cm^-3")
print(f"level shift for site ratio 4: {500 * KT * math.log(4):.0f} meV")
print(f"H+/H- attraction in MgO at 0.3 nm: {pair:.2f} eV (eps {eps_mgo})")
print("tests ok")
```

It prints:

```
H- energy, correlated expansion: -0.52767 hartree
H- energy, Gaussian basis: -0.52714 hartree
free-atom (+/-) level: -7.18 eV; free U: 12.85 eV
input host level: -4.5 eV; input host U: -2.0 eV
needed S+ - S-: 5.36 eV; S+ + S-: 14.85 eV (S0=0)
needed S+: 10.11 eV; S-: 4.75 eV
bond model couplings: anion 3.7 eV, cation 1.5 eV
film: chi 4.8 eV, gap 2.9 eV, masses 0.2, 2.0 m_e
  valence edge -7.7 eV; bond-model level -4.46 eV
  push up 3.45 eV, push down 0.72 eV
  slopes: anion 0.46, cation 0.19
  4-electron energy, H at anion minus at cation: -0.69 eV
MgO: chi 0.9 eV, gap 7.8 eV, masses 0.4, 2.0 m_e
  valence edge -8.7 eV; bond-model level -4.50 eV
  push up 3.02 eV, push down 0.34 eV
  slopes: anion 0.40, cation 0.05
  4-electron energy, H at anion minus at cation: 0.68 eV
largest film-MgO level difference, 9 coupling pairs: 0.29 eV
T = 300 K, kT = 0.02585 eV; film Nc = 2.24e+18 cm^-3
film: level above conduction edge by 0.30 eV
film N=1e+18: n=1.00e+18 cm^-3, n/N=1.000, EF-EC=-0.017 eV
film N=1e+19: n=1.00e+19 cm^-3, n/N=1.000, EF-EC=0.077 eV
film N=1e+20: n=6.13e+19 cm^-3, n/N=0.613, EF-EC=0.282 eV
film N=1e+21: n=6.68e+19 cm^-3, n/N=0.067, EF-EC=0.298 eV
film H- fraction at N=1e19: 3.2e-08
film ceiling: 6.74e+19 cm^-3; zero-T formula 6.67e+19
Boltzmann ceiling (invalid here): 2.5e+23 cm^-3
chi=4.2 eV, N=1e19: n=2.05e+13 cm^-3, n/N=2.0e-06
chi=4.5 eV, N=1e19: n=1.52e+18 cm^-3, n/N=1.5e-01
chi=4.8 eV, N=1e19: n=1.00e+19 cm^-3, n/N=1.0e+00
chi=5.1 eV, N=1e19: n=1.00e+19 cm^-3, n/N=1.0e+00
half activation for N=1e+17 cm^-3: chi=4.416 eV
half activation for N=1e+19 cm^-3: chi=4.555 eV
MgO D=-2e+18: EF-level=-5.24 meV, H+ 0.60, H- 0.40
MgO D=0e+00: EF-level=0.00 meV, H+ 0.50, H- 0.50
MgO D=2e+18: EF-level=5.24 meV, H+ 0.40, H- 0.60
MgO level below conduction edge: 3.60 eV
MgO level above valence edge: 4.20 eV
MgO electrons, D=0: 300 K 2.1e-42, 1500 K 5.7e+07 cm^-3
nonparabolicity 0.4/eV: film ceiling 8.03e+19 cm^-3
level spread 0.1 eV, N=1e19: n/N=0.971, H- 0.014
level spread 0.2 eV, N=1e19: n/N=0.764, H- 0.118
film n/N at 500 K, N=1e19: 1.000
exchange lowering of film edge: 0.068 eV (eps 9.0)
shallow donor binding: 34 meV; Mott density 1.3e+18 cm^-3
level shift for site ratio 4: 18 meV
H+/H- attraction in MgO at 0.3 nm: 0.49 eV (eps 9.8)
tests ok
```
